# The Helfand–Tagami interface between long immiscible polymers: a program that tests the result

```python
"""Helfand-Tagami interface between long immiscible homopolymers A and B.

Result under test (equal segment length a, segment volume v, contact strength chi):
    phi_A(x) = [1 - tanh(2x/w)]/2,   w = 2a/sqrt(6 chi),
    gamma = (kT/v) a sqrt(chi/6),    for chain length N -> infinity.
w is the inverse of the largest slope of phi_A; gamma is the interfacial tension.
psi_A, psi_B are stationary chain weights, with phi = psi**2.
Finite chains: gamma/gamma_infinity = 1 - 4 ln2/(chi N) + higher terms.
In the finite-chain solver lengths are in Rg = a sqrt(N/6), fields are times N.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as boltzmann
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize

# Rough round parameters of the example
a_nm, v_nm3, chi, N, T = 0.7, 0.16, 0.04, 1000, 500.0
ln2 = np.log(2.0)

# ---------- symbolic check of the stationary equations ----------
y, c_s, a_s = sp.symbols("y chi a", positive=True)   # y = exp(k x)
k_s = sp.sqrt(6 * c_s) / a_s
psi_sym = [1 / sp.sqrt(1 + y**2), y / sp.sqrt(1 + y**2)]
pressure = -3 * c_s * psi_sym[0]**2 * psi_sym[1]**2
for own, other in (psi_sym, psi_sym[::-1]):
    first = k_s * y * sp.diff(own, y)
    second = k_s * y * sp.diff(first, y)
    defect = a_s**2 / 6 * second / own - c_s * other**2 - pressure
    assert sp.simplify(defect) == 0


# ---------- direct minimization of the long-chain free energy ----------
def minimize_interface(chi_value, a_A=1.0, a_B=1.0, half_box=25.0, points=501):
    """Return tension*v/kT, width and contact part; lengths in units of a."""
    x = np.linspace(-half_box, half_box, points)
    h = x[1] - x[0]
    start = np.pi / 4 * (1 + np.clip(x / 10, -1, 1))
    stiff_A, stiff_B = a_A**2 / 6, a_B**2 / 6

    def energy(inner):
        theta = np.concatenate(([0.0], inner, [np.pi / 2]))
        c, s = np.cos(theta), np.sin(theta)
        dc, ds = np.diff(c), np.diff(s)
        contact = h * chi_value * np.sum(c**2 * s**2)
        total = (stiff_A * np.sum(dc**2) + stiff_B * np.sum(ds**2)) / h + contact
        grad_c = 2 * stiff_A / h * (dc[:-1] - dc[1:])
        grad_s = 2 * stiff_B / h * (ds[:-1] - ds[1:])
        ci, si = c[1:-1], s[1:-1]
        grad_c = grad_c + 2 * h * chi_value * ci * si**2
        grad_s = grad_s + 2 * h * chi_value * si * ci**2
        return total, -si * grad_c + ci * grad_s

    fit = minimize(energy, start[1:-1], jac=True, method="L-BFGS-B",
                   options=dict(maxiter=6000, maxfun=8000, ftol=1e-15,
                                gtol=1e-9, maxcor=30))
    theta = np.concatenate(([0.0], fit.x, [np.pi / 2]))
    phi = np.cos(theta)**2
    contact = h * chi_value * np.sum(phi * (1 - phi))
    return fit.fun, h / np.max(np.abs(np.diff(phi))), contact


low = minimize_interface(chi)
high = minimize_interface(4 * chi)
# Tolerances cover the second-order error of the finite-difference mesh.
for chi_value, found in ((chi, low), (4 * chi, high)):
    assert abs(found[0] / np.sqrt(chi_value / 6) - 1) < 3e-3
    assert abs(found[1] / (2 / np.sqrt(6 * chi_value)) - 1) < 5e-3
    assert abs(found[2] / found[0] - 0.5) < 3e-3
assert abs(high[0] / low[0] - 2) < 6e-3

# Ten percent mismatch of segment lengths about the same mean
a_A, a_B = 1.05, 0.95
mismatch = minimize_interface(chi, a_A, a_B)[0]
mismatch_formula = 2 * quad(
    lambda t: np.sqrt(chi * ((a_A * np.sin(t))**2 + (a_B * np.cos(t))**2) / 6)
    * np.sin(t) * np.cos(t), 0, np.pi / 2)[0]
assert abs(mismatch / mismatch_formula - 1) < 3e-3


# ---------- self-consistent field theory of finite chains ----------
def cosine_mesh(length, n):
    """Cell-centred points, cosine basis and matrix of minus d2/dx2."""
    mode = np.arange(n)
    x = (mode + 0.5) * length / n - length / 2
    basis = np.cos(np.pi * np.outer(mode, mode + 0.5) / n) * np.sqrt(2 / n)
    basis[0] /= np.sqrt(2)
    return x, basis, (basis.T * (mode * np.pi / length)**2) @ basis


def chain_in_field(field, minus_laplacian):
    """Density and end weight of a whole chain; contour integral is exact."""
    rate, vec = eigh(minus_laplacian + np.diag(field))
    amp = vec.sum(axis=0)
    gap = np.abs(np.subtract.outer(rate, rate))
    safe = np.where(gap < 1e-10, 1.0, gap)
    kernel = np.where(gap < 1e-10, 1.0, -np.expm1(-safe) / safe)
    kernel *= np.exp(-np.minimum.outer(rate, rate))
    weighted = vec * amp
    density = np.sum((weighted @ kernel) * weighted, axis=1)
    return density, weighted @ np.exp(-rate)


def long_chain_field(x, chiN):
    phi_A = 1 / (1 + np.exp(2 * np.sqrt(chiN) * x))
    return chiN * (1 - phi_A) * (1 - 3 * phi_A), phi_A


def solve_finite_chains(chiN, length=7.0, n=160):
    """Return tension and width, each divided by its long-chain value."""
    x, basis, lap = cosine_mesh(length, n)
    dx = length / n

    def residual(field):
        phi_A = chain_in_field(field, lap)[0]
        phi_B = phi_A[::-1]            # mirror symmetry of the two species
        even = phi_A + phi_B - 1
        odd = (field - field[::-1]) / chiN - (phi_B - phi_A)
        return even + odd

    field = long_chain_field(x, chiN)[0]
    res = residual(field)
    for _ in range(4):
        if np.max(np.abs(res)) < 1e-9:
            break
        jac = np.empty((n, n))
        for j in range(n):
            moved = field.copy()
            moved[j] += 1e-4
            jac[:, j] = (residual(moved) - res) / 1e-4
        inverse = np.linalg.inv(jac)
        for _ in range(15):
            step = -inverse @ res
            trial = residual(field + step)
            cuts = 0
            while np.linalg.norm(trial) > np.linalg.norm(res) and cuts < 6:
                step = step / 2
                trial = residual(field + step)
                cuts += 1
            if np.linalg.norm(trial) > np.linalg.norm(res):
                break
            change = trial - res
            field, res = field + step, trial
            if np.max(np.abs(res)) < 1e-9:
                break
            image = inverse @ change
            inverse += np.outer(step - image, step @ inverse) / (step @ image)
    assert np.max(np.abs(res)) < 1e-8

    phi_A, end = chain_in_field(field, lap)
    pressure_field = (field + field[::-1] - chiN) / 2
    tension = -dx * np.sum(chiN * phi_A * phi_A[::-1] + pressure_field)
    tension -= 2 * dx * np.sum(end) - length
    wave = np.arange(n) * np.pi / length
    slope = np.sum((basis @ phi_A) * np.sqrt(2 / n) * wave
                   * np.sin(wave * length / 2))
    return tension / np.sqrt(chiN), np.sqrt(chiN) / (2 * abs(slope))


chiN = chi * N
tension_N, width_N = solve_finite_chains(chiN)
tension_4N, width_4N = solve_finite_chains(4 * chiN)
tension_check, width_check = solve_finite_chains(chiN, length=6.0, n=120)
assert abs(tension_check - tension_N) < 3e-4
assert abs(width_check - width_N) < 1e-3
coef_N = (1 - tension_N) * chiN
coef_4N = (1 - tension_4N) * 4 * chiN
coef_limit = 2 * coef_4N - coef_N     # removes a term in 1/sqrt(chi N)
# The remaining term of order 1/(chi N) sets this tolerance.
assert abs(coef_limit - 4 * ln2) < 0.1
assert abs(width_4N - 1) < 0.5 * abs(width_N - 1)

# Approach to the stationary weight in the frozen long-chain field
x, _, lap = cosine_mesh(7.0, 160)
frozen, phi_frozen = long_chain_field(x, 4 * chiN)
_, end_weight = chain_in_field(frozen, lap)
mid = len(x) // 2
excess = end_weight[mid] / np.sqrt(phi_frozen[mid]) - 1
excess_formula = ln2 / np.sqrt(np.pi * 4 * chiN)
assert abs(excess / excess_formula - 1) < 0.05   # higher orders in 1/(chi N)
end_excess = np.sum(end_weight) * (x[1] - x[0]) - 3.5
end_formula = 2 * ln2 / np.sqrt(4 * chiN)
assert abs(end_excess / end_formula - 1) < 0.03  # next order, 1/sqrt(chi N)
end_integral = quad(lambda u: (1 + np.exp(2 * u))**-0.5
                    * (1 - (1 + np.exp(2 * u))**-0.5), -30, 30, points=[0])[0]
assert abs(end_integral - ln2) < 1e-7

# ---------- error of the local form of one Gaussian bond ----------
nodes, weights = np.polynomial.hermite.hermgauss(40)


def bond_error(chi_value):
    k = np.sqrt(6 * chi_value)
    x = np.linspace(-8, 8, 801) / k
    psi = lambda z: 1 / np.sqrt(1 + np.exp(2 * k * z))
    shifted = psi(x[:, None] + np.sqrt(2 / 3) * nodes)
    exact = shifted @ weights / np.sqrt(np.pi) - psi(x)
    phi = psi(x)**2
    local = chi_value * (1 - phi) * (1 - 3 * phi) * psi(x)
    return np.max(np.abs(exact - local)) / np.max(np.abs(local))


bond_now, bond_quarter = bond_error(chi), bond_error(chi / 4)
assert 3 < bond_now / bond_quarter < 5   # error is linear in chi at leading order

# ---------- example in laboratory units ----------
width = 2 * a_nm / np.sqrt(6 * chi)
tension_kT = a_nm * np.sqrt(chi / 6) / v_nm3          # kT per nm^2
tension_mN = tension_kT * boltzmann * T * 1e21        # mN/m

# Capillary waves on a periodic square patch, with the small-slope energy.
# At this cutoff the rms slope is about 1.2, outside the small-slope range,
# so the smeared width is only a rough estimate.
patch = 30.0
top = int(patch / width)
m = 2 * top + 1
index = np.arange(-top, top + 1)
square = index[:, None]**2 + index[None, :]**2
variance = np.sum(1 / square[square > 0]) / (4 * np.pi**2 * tension_kT)
difference = np.subtract.outer(np.arange(m), np.arange(m))
sine = np.sin(np.pi * difference / m)
np.fill_diagonal(sine, 1.0)
deriv = np.pi / patch * np.where(difference % 2 == 0, 1.0, -1.0) / sine
np.fill_diagonal(deriv, 0.0)
bend = deriv.T @ deriv
eye = np.eye(m)
stiffness = tension_kT * (patch / m)**2 * (np.kron(bend, eye) + np.kron(eye, bend))
covariance = np.linalg.pinv(stiffness, rcond=1e-9, hermitian=True)
assert abs(covariance[0, 0] / variance - 1) < 1e-6
sigma = np.sqrt(variance)
smeared_slope = quad(
    lambda h: np.exp(-h**2 / (2 * variance)) / (sigma * np.sqrt(2 * np.pi))
    / (width * np.cosh(2 * h / width)**2), -10 * sigma, 10 * sigma, points=[0])[0]
width_smeared = 1 / smeared_slope
assert width_smeared > width

print(f"segment length a = {a_nm:.2f} nm")
print(f"segment volume v = {v_nm3:.2f} nm^3")
print(f"chi = {chi:.3f} (dimensionless)")
print(f"segments per chain N = {N:d}")
print(f"temperature = {T:.0f} K")
print(f"chi N = {chiN:.1f} (dimensionless)")
print(f"inverse decay length k = {2 / width:.4f} nm^-1")
print(f"long-chain width w = {width:.3f} nm")
print(f"long-chain tension = {tension_kT:.4f} kT/nm^2")
print(f"long-chain tension = {tension_mN:.3f} mN/m")
print(f"pressure field at centre = {-0.75 * chi:.4f} kT per segment")
print(f"minimized width / a, chi={chi:.2f}: {low[1]:.4f}")
print(f"formula width / a, chi={chi:.2f}: {width / a_nm:.4f}")
print(f"minimized tension v/(kT a), chi={chi:.2f}: {low[0]:.5f}")
print(f"formula tension v/(kT a), chi={chi:.2f}: {np.sqrt(chi / 6):.5f}")
print(f"contact share of minimized tension = {low[2] / low[0]:.4f}")
print(f"minimized tension ratio for fourfold chi = {high[0] / low[0]:.4f}")
print(f"finite-chain tension / long-chain, chi N={chiN:.0f}: {tension_N:.4f}")
print(f"finite-chain width / long-chain, chi N={chiN:.0f}: {width_N:.4f}")
print(f"finite-chain tension / long-chain, chi N={4*chiN:.0f}: {tension_4N:.4f}")
print(f"finite-chain width / long-chain, chi N={4*chiN:.0f}: {width_4N:.4f}")
print(f"finite-chain tension of example = {tension_N * tension_mN:.3f} mN/m")
print(f"finite-chain width of example = {width_N * width:.3f} nm")
print(f"tension-ratio shift, other mesh and box = {tension_check-tension_N:.1e}")
print(f"width-ratio shift, other mesh and box = {width_check-width_N:.1e}")
print(f"(1 - tension ratio) chi N at chi N={chiN:.0f}: {coef_N:.3f}")
print(f"(1 - tension ratio) chi N at chi N={4*chiN:.0f}: {coef_4N:.3f}")
print(f"extrapolated coefficient = {coef_limit:.3f}")
print(f"predicted coefficient 4 ln2 = {4 * ln2:.3f}")
print(f"weight excess at centre, chi N={4*chiN:.0f}: {excess:.5f}")
print(f"predicted weight excess = {excess_formula:.5f}")
print(f"integrated end excess, chi N={4*chiN:.0f}: {end_excess:.5f} Rg")
print(f"predicted integrated end excess = {end_formula:.5f} Rg")
print(f"capillary patch side = {patch:.0f} nm")
print(f"shortest capillary wavelength along an axis = {patch / top:.2f} nm")
print(f"capillary rms displacement = {sigma:.3f} nm")
print(f"width after capillary smearing = {width_smeared:.3f} nm")
print(f"segment lengths in mismatch test = {a_A*a_nm:.3f}, {a_B*a_nm:.3f} nm")
print(f"tension change from mismatch = "
      f"{100 * (mismatch_formula / np.sqrt(chi / 6) - 1):.3f} percent")
print(f"largest local-bond error / largest bond term = {100*bond_now:.2f} percent")
print(f"same error at one quarter of chi = {100*bond_quarter:.2f} percent")
print("done: every assertion held")
```

Printed output:

```
segment length a = 0.70 nm
segment volume v = 0.16 nm^3
chi = 0.040 (dimensionless)
segments per chain N = 1000
temperature = 500 K
chi N = 40.0 (dimensionless)
inverse decay length k = 0.6999 nm^-1
long-chain width w = 2.858 nm
long-chain tension = 0.3572 kT/nm^2
long-chain tension = 2.466 mN/m
pressure field at centre = -0.0300 kT per segment
minimized width / a, chi=0.04: 4.0846
formula width / a, chi=0.04: 4.0825
minimized tension v/(kT a), chi=0.04: 0.08165
formula tension v/(kT a), chi=0.04: 0.08165
contact share of minimized tension = 0.4999
minimized tension ratio for fourfold chi = 1.9997
finite-chain tension / long-chain, chi N=40: 0.9348
finite-chain width / long-chain, chi N=40: 1.0380
finite-chain tension / long-chain, chi N=160: 0.9832
finite-chain width / long-chain, chi N=160: 1.0098
finite-chain tension of example = 2.305 mN/m
finite-chain width of example = 2.966 nm
tension-ratio shift, other mesh and box = 5.4e-08
width-ratio shift, other mesh and box = 2.4e-08
(1 - tension ratio) chi N at chi N=40: 2.607
(1 - tension ratio) chi N at chi N=160: 2.685
extrapolated coefficient = 2.762
predicted coefficient 4 ln2 = 2.773
weight excess at centre, chi N=160: 0.03104
predicted weight excess = 0.03092
integrated end excess, chi N=160: 0.11129 Rg
predicted integrated end excess = 0.10960 Rg
capillary patch side = 30 nm
shortest capillary wavelength along an axis = 3.00 nm
capillary rms displacement = 1.131 nm
width after capillary smearing = 4.151 nm
segment lengths in mismatch test = 0.735, 0.665 nm
tension change from mismatch = 0.083 percent
largest local-bond error / largest bond term = 7.10 percent
same error at one quarter of chi = 1.94 percent
done: every assertion held
```
